**Ferrocene: a staggered average from near-eclipsed molecules**

The twist t is the azimuth of the lower ring minus that of the upper ring, with t = 0 eclipsed and t = 36° staggered; V is the staggered-minus-eclipsed energy and W the second torsional harmonic. The program asserts that a 1:1 mixture of molecules twisted by 9° and their inversion images has the same mean scattering amplitudes as a mixture of staggered molecules, while its diffuse intensity at one chosen in-plane vector is more than 100 times larger. It also asserts that a tangential spread of 0.35 Å merges ten density maxima per ring into five, with the two rings' maxima 36° apart, whereas exactly eclipsed molecules with that same spread in both rings keep ten weak maxima. PBE energies on SVWN orbitals, at fixed geometry and in a modest basis, give V = 3.39 kJ/mol and W = −0.058 kJ/mol. The program asserts that PBE, SVWN and BLYP all favour the eclipsed form and that W is small compared with V. A quantum rotor is compared with the classical average of cos 5t and with the harmonic torsional wavenumber, and agrees within the asserted 3% and 12%. At 298 K the output places 70.5% of free molecules within 18° of an eclipsed orientation.

## Program and output

```python
"""
Result under test: a centrosymmetric average crystal structure can make
near-eclipsed ferrocene look staggered, while the free molecule is eclipsed.
Twist t = lower-ring azimuth minus upper-ring azimuth (0 eclipsed, 36 deg
staggered). V = E(36 deg) - E(0); W = second torsional harmonic.
Mean Bragg amplitudes, diffuse scattering and smeared ring densities are
computed from coordinates. V and W come from PBE energies on SVWN orbitals.
A quantum rotor tests the classical and harmonic torsion formulas.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive
from pyscf import gto, dft, lib

lib.num_threads(1)
CC, CH, HEIGHT = 1.43, 1.08, 1.66       # angstrom
RC = CC / (2 * np.sin(np.pi / 5))
RH = RC + CH
HARTREE_KJ = const.value("Hartree energy") * const.N_A / 1000


def ring(radius, azimuth_deg, z):
    a = np.deg2rad(azimuth_deg + 72 * np.arange(5))
    return np.column_stack((radius*np.cos(a), radius*np.sin(a), np.full(5, z)))


# ---------- Crystal averaging ----------
def carbons(upper_deg, lower_deg):
    return np.vstack((ring(RC, upper_deg, HEIGHT),
                      ring(RC, lower_deg, -HEIGHT)))


def amplitude(q, xyz):
    return np.exp(1j * q @ xyz.T).sum(axis=1)


twist = 9.0
mol_a = carbons(0, twist)
mol_b = -mol_a                           # actual inversion through iron
stag_a = carbons(0, 36)
stag_b = carbons(36 + twist, twist)
rng = np.random.default_rng(4)
q_random = rng.uniform(-6, 6, (200, 3))
mean_near = (amplitude(q_random, mol_a) + amplitude(q_random, mol_b)) / 2
mean_stag = (amplitude(q_random, stag_a) + amplitude(q_random, stag_b)) / 2
bragg_difference = np.max(abs(mean_near - mean_stag))
assert bragg_difference < 1e-10
assert np.max(abs(amplitude(q_random, mol_a) - mean_stag)) > 0.1

q_plane = np.array([[5.0, 0.0, 0.0]])


def diffuse(first, second):
    f = np.array([amplitude(q_plane, first)[0],
                  amplitude(q_plane, second)[0]])
    return np.mean(abs(f)**2) - abs(np.mean(f))**2


diffuse_near = diffuse(mol_a, mol_b)
diffuse_stag = diffuse(stag_a, stag_b)
assert diffuse_near > 100 * diffuse_stag

theta = np.arange(7200) * 0.05


def smeared(centres_deg, spread_angstrom):
    sigma = np.rad2deg(spread_angstrom / RC)
    density = np.zeros_like(theta)
    for centre in centres_deg:
        for k in range(5):
            for turn in range(-2, 3):
                delta = theta - centre - 72*k - 360*turn
                density += np.exp(-0.5 * (delta / sigma)**2)
    return density / density.mean()


def count_maxima(y):
    return int(np.sum((y > np.roll(y, 1)) & (y >= np.roll(y, -1))))


def azimuths(xyz, upper):
    chosen = xyz[xyz[:, 2] > 0] if upper else xyz[xyz[:, 2] < 0]
    return np.rad2deg(np.arctan2(chosen[0, 1], chosen[0, 0])) % 72


upper_sites = [azimuths(mol_a, True), azimuths(mol_b, True)]
lower_sites = [azimuths(mol_a, False), azimuths(mol_b, False)]
site_gap = abs((upper_sites[1] - upper_sites[0] + 36) % 72 - 36)
assert abs(site_gap - (36 - twist)) < 1e-9
spread_warm, spread_sharp = 0.35, 0.15
upper_density = smeared(upper_sites, spread_warm)
lower_density = smeared(lower_sites, spread_warm)
sharp_density = smeared(upper_sites, spread_sharp)
eclipsed_density = smeared([0, 36], spread_warm)
n_warm, n_sharp = count_maxima(upper_density), count_maxima(sharp_density)
n_eclipsed = count_maxima(eclipsed_density)
assert (n_warm, n_sharp, n_eclipsed) == (5, 10, 10)
apparent_twist = (theta[np.argmax(lower_density)]
                  - theta[np.argmax(upper_density)]) % 72
assert abs(apparent_twist - 36) < 0.11
midpoint = upper_sites[0] - site_gap / 2
series = np.ones_like(theta)
for n in range(1, 9):
    series += (2 * np.exp(-12.5 * n*n * (spread_warm/RC)**2)
               * np.cos(2.5*n*np.deg2rad(site_gap))
               * np.cos(5*n*np.deg2rad(theta - midpoint)))
assert np.max(abs(series - upper_density)) < 1e-5


# ---------- Electronic energies of the free molecule ----------
def ferrocene(twist_deg):
    atoms = [("Fe", (0, 0, 0))]
    for angle, z in ((0, HEIGHT), (twist_deg, -HEIGHT)):
        atoms += [("C", tuple(r)) for r in ring(RC, angle, z)]
        atoms += [("H", tuple(r)) for r in ring(RH, angle, z)]
    return gto.M(atom=atoms, unit="Angstrom", verbose=0,
                 basis={"Fe": "def2-svp", "C": "6-31g", "H": "6-31g"})


def carried_density(old_orbitals, mol, twist_deg):
    """Starting density only: carry ring orbital phases to turned nuclei."""
    new = old_orbitals.copy()
    slices = mol.aoslice_by_atom()[:, 2:]
    for start in (11, 16):
        for k in range(5):
            a, b = slices[start + k]
            new[a:b] = 0
            for j in range(5):
                c, d = slices[start + j]
                x = 2*np.pi*(k-j)/5 + np.deg2rad(twist_deg)
                turn = np.eye(b-a)
                if start == 11:
                    for p in (3, 6):
                        turn[p:p+2, p:p+2] = [[np.cos(x), -np.sin(x)],
                                            [np.sin(x), np.cos(x)]]
                kernel = (1 + 2*np.cos(x) + 2*np.cos(2*x)) / 5
                new[a:b] += kernel * turn @ old_orbitals[c:d]
    overlap = new.T @ mol.intor("int1e_ovlp") @ new
    return 2 * new @ np.linalg.solve(overlap, new.T)


FUNCTIONALS = ("pbe,pbe", "lda,vwn", "b88,lyp")


def xc_energies(mol, orbitals, coords, weights):
    energies, electrons = np.zeros(3), 0.0
    for start in range(0, len(weights), 6000):
        stop = start + 6000
        ao = dft.numint.eval_ao(mol, coords[start:stop], deriv=1)
        phi = ao[0] @ orbitals
        rho = np.empty((4, len(phi)))
        rho[0] = 2 * np.sum(phi * phi, axis=1)
        for k in range(1, 4):
            rho[k] = 4 * np.sum(phi * (ao[k] @ orbitals), axis=1)
        charge = weights[start:stop] * rho[0]
        electrons += charge.sum()
        for i, name in enumerate(FUNCTIONALS):
            argument = rho[0] if name == "lda,vwn" else rho
            exc = dft.libxc.eval_xc(name, argument, spin=0, deriv=1)[0]
            energies[i] += np.dot(charge, exc)
    return energies, electrons


def molecular_energy(twist_deg, previous=None, check_grid=False):
    mol = ferrocene(twist_deg)
    mf = dft.RKS(mol)
    mf.xc = "lda,vwn"
    mf = mf.density_fit(auxbasis="weigend")
    mf.with_df.build()                   # store the integrals once
    mf.grids.atom_grid = {"Fe": (40, 194), "C": (25, 110), "H": (15, 50)}
    mf.conv_tol, mf.max_cycle = 1e-6, 45
    guess = None
    if previous is not None:
        guess = carried_density(previous, mol, twist_deg)
    mf.kernel(dm0=guess)
    assert mf.converged
    orbitals = mf.mo_coeff[:, mf.mo_occ > 0]
    dm = 2 * orbitals @ orbitals.T
    other = (mf.energy_nuc() + np.sum(mf.get_hcore() * dm)
             + 0.5 * np.sum(mf.get_j(mol, dm) * dm))
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = {"Fe": (60, 302), "C": (35, 302), "H": (25, 86)}
    grid.build(with_non0tab=False)
    keep = abs(grid.weights) > 1e-13
    coords, weights = grid.coords[keep], grid.weights[keep]
    exc, electrons = xc_energies(mol, orbitals, coords, weights)
    assert abs(electrons - mol.nelectron) < 0.02
    noise = 0.0
    if check_grid:
        a = 2*np.pi/5
        turn = np.array([[np.cos(a), -np.sin(a), 0],
                         [np.sin(a), np.cos(a), 0], [0, 0, 1]])
        turned, _ = xc_energies(mol, orbitals, coords @ turn.T, weights)
        noise = abs(turned[0] - exc[0]) * HARTREE_KJ
    return other + exc, orbitals, mol, noise


e0, occupied, mol0, grid_noise = molecular_energy(0, check_grid=True)
e18, _, _, _ = molecular_energy(18, occupied)
e36, _, _, _ = molecular_energy(36, occupied)
barriers = (e36 - e0) * HARTREE_KJ
V = barriers[0]
middle = (e18[0] - e0[0]) * HARTREE_KJ
W = middle - V/2
assert np.all(barriers > 0)
assert grid_noise < 0.15 * V
assert abs(W) < 0.15 * V                 # also keeps t=0 a minimum

# ---------- Torsional motion ----------
masses = mol0.atom_mass_list(isotope_avg=True)
ring_inertia = 5*(masses[1]*RC**2 + masses[6]*RH**2)
inertia = ring_inertia * const.atomic_mass * 1e-20 / 2
to_cm = 1 / (const.h * const.c * 100)
B = const.hbar**2 / (2*inertia) * to_cm
V_cm = V * 1000 / const.N_A * to_cm
T = 298.0
kT_cm = const.k * T * to_cm
m = np.arange(-120, 121)
cos5 = (np.eye(len(m), k=5) + np.eye(len(m), k=-5)) / 2
levels, states = np.linalg.eigh(np.diag(B*m*m + V_cm/2) - V_cm/2*cos5)
boltz = np.exp(-(levels-levels[0])/kT_cm)
boltz /= boltz.sum()
quantum_cos = np.dot(boltz, np.sum(states*(cos5 @ states), axis=0))
x = V_cm / (2*kT_cm)
classical_cos = ive(1, x) / ive(0, x)
assert abs(quantum_cos/classical_cos - 1) < 0.03
harmonic = 5 * np.sqrt(V_cm * B)
transition = levels[5] - levels[0]
assert abs(transition/harmonic - 1) < 0.12


def weight(t):
    return np.exp(x * np.cos(5*t))


inside = quad(weight, 0, np.pi/10)[0]
population = inside / quad(weight, 0, np.pi/5)[0]
density_ratio = np.exp(V_cm/kT_cm)
twist_cost = V/2 * (1-np.cos(5*np.deg2rad(twist)))


def inverse_sixth(t):
    xyz = carbons(0, t)
    distance = np.linalg.norm(xyz[:5, None] - xyz[None, 5:], axis=2)
    return np.sum(distance**-6)


bohr_A = const.value("Bohr radius") * 1e10
C6 = 25.0                               # rough carbon-pair value, atomic units
dispersion = (C6 * bohr_A**6 * HARTREE_KJ
              * (inverse_sixth(0)-inverse_sixth(36)))
assert abs(dispersion) < 0.2 * V

# ---------- Numbers for the text ----------
print(f"C-C distance: {CC:.2f} angstrom")
print(f"C-H distance: {CH:.2f} angstrom")
print(f"Iron to ring-plane distance: {HEIGHT:.2f} angstrom")
print(f"Carbon ring radius: {RC:.3f} angstrom")
print(f"Crystal-model twist: {twist:.1f} deg")
print(f"Separation of ring orientations: {site_gap:.1f} deg")
print(f"Largest mean-amplitude difference: {bragg_difference:.1e} carbon units")
print(f"In-plane scattering vector: {q_plane[0,0]:.1f} 1/angstrom")
print(f"Diffuse, near-eclipsed mixture: {diffuse_near:.3f} carbon units^2")
print(f"Diffuse, staggered mixture: {diffuse_stag:.5f} carbon units^2")
print(f"Warm tangential spread: {spread_warm:.2f} angstrom")
print(f"Sharp tangential spread: {spread_sharp:.2f} angstrom")
print(f"Maxima per ring, warm twisted mixture: {n_warm} (count)")
print(f"Maxima per ring, sharp twisted mixture: {n_sharp} (count)")
print(f"Maxima per ring, warm exactly eclipsed mixture: {n_eclipsed} (count)")
print(f"Twisted mixture max/min density: "
      f"{upper_density.max()/upper_density.min():.3f} (ratio)")
print(f"Exactly eclipsed mixture max/min density: "
      f"{eclipsed_density.max()/eclipsed_density.min():.3f} (ratio)")
print(f"Apparent twist of averaged maxima: {apparent_twist:.1f} deg")
print("PBE energies below use SVWN orbitals")
print(f"PBE energy at 0 deg: {e0[0]:.6f} hartree")
print(f"PBE energy at 18 deg: {e18[0]:.6f} hartree")
print(f"PBE energy at 36 deg: {e36[0]:.6f} hartree")
print(f"PBE staggered minus eclipsed, V: {V:.2f} kJ/mol")
print(f"PBE 18 deg minus eclipsed: {middle:.2f} kJ/mol")
print(f"Second harmonic W: {W:.3f} kJ/mol")
print(f"SVWN staggered minus eclipsed: {barriers[1]:.2f} kJ/mol")
print(f"BLYP difference on SVWN orbitals: {barriers[2]:.2f} kJ/mol")
print(f"Energy change on a symmetry turn of the grid (not a grid error): {grid_noise:.3f} kJ/mol")
print(f"Barrier in wavenumbers: {V_cm:.1f} cm^-1")
print(f"Relative-ring rotational constant B: {B:.4f} cm^-1")
print(f"Harmonic torsion: {harmonic:.1f} cm^-1")
print(f"Quantum torsion transition: {transition:.1f} cm^-1")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT_cm:.1f} cm^-1")
print(f"Classical mean cos(5t): {classical_cos:.4f} (dimensionless)")
print(f"Quantum mean cos(5t): {quantum_cos:.4f} (dimensionless)")
print(f"Population within 18 deg of eclipsed: {100*population:.1f} percent")
print(f"Eclipsed/staggered angular density: {density_ratio:.2f} (ratio)")
print(f"Energy cost of crystal-model twist: {twist_cost:.2f} kJ/mol")
print(f"Rough carbon-pair C6: {C6:.0f} hartree bohr^6")
print(f"Rough carbon-carbon part of dispersion contribution to V: {dispersion:.4f} kJ/mol")
print("ALL CHECKS PASSED")
```

It prints:

```
C-C distance: 1.43 angstrom
C-H distance: 1.08 angstrom
Iron to ring-plane distance: 1.66 angstrom
Carbon ring radius: 1.216 angstrom
Crystal-model twist: 9.0 deg
Separation of ring orientations: 27.0 deg
Largest mean-amplitude difference: 3.4e-15 carbon units
In-plane scattering vector: 5.0 1/angstrom
Diffuse, near-eclipsed mixture: 39.094 carbon units^2
Diffuse, staggered mixture: 0.00606 carbon units^2
Warm tangential spread: 0.35 angstrom
Sharp tangential spread: 0.15 angstrom
Maxima per ring, warm twisted mixture: 5 (count)
Maxima per ring, sharp twisted mixture: 10 (count)
Maxima per ring, warm exactly eclipsed mixture: 10 (count)
Twisted mixture max/min density: 1.770 (ratio)
Exactly eclipsed mixture max/min density: 1.066 (ratio)
Apparent twist of averaged maxima: 36.0 deg
PBE energies below use SVWN orbitals
PBE energy at 0 deg: -1649.850333 hartree
PBE energy at 18 deg: -1649.849710 hartree
PBE energy at 36 deg: -1649.849042 hartree
PBE staggered minus eclipsed, V: 3.39 kJ/mol
PBE 18 deg minus eclipsed: 1.64 kJ/mol
Second harmonic W: -0.058 kJ/mol
SVWN staggered minus eclipsed: 3.72 kJ/mol
BLYP difference on SVWN orbitals: 3.26 kJ/mol
Energy change on a symmetry turn of the grid (not a grid error): 0.001 kJ/mol
Barrier in wavenumbers: 283.4 cm^-1
Relative-ring rotational constant B: 0.2921 cm^-1
Harmonic torsion: 45.5 cm^-1
Quantum torsion transition: 43.6 cm^-1
Temperature: 298 K
Thermal energy kT: 207.1 cm^-1
Classical mean cos(5t): 0.3235 (dimensionless)
Quantum mean cos(5t): 0.3217 (dimensionless)
Population within 18 deg of eclipsed: 70.5 percent
Eclipsed/staggered angular density: 3.93 (ratio)
Energy cost of crystal-model twist: 0.50 kJ/mol
Rough carbon-pair C6: 25 hartree bohr^6
Rough carbon-carbon part of dispersion contribution to V: 0.0169 kJ/mol
ALL CHECKS PASSED
```
